# Tantala and alumina ranked by gap-permittivity product and by tunnelling exponent: a program that tests the result

```python
# Result under test: tantala beats alumina in k*Eg, but alumina beats tantala in
# the equal-mass parabolic tunnelling exponent S = 2*t*sqrt(2*m*phi)/hbar, taken
# at equal equivalent oxide thickness (EOT), t = k*EOT/3.9, and zero film voltage.
# k: relative permittivity; Eg: gap (eV); phi: electron barrier (eV);
# t: film thickness (nm); m: tunnelling mass; transmission ~ exp(-S).
# The program also sizes effects left out of that simple exponent.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma, ai_zeros

WAVE = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 2 m_e/hbar^2, 1/(eV nm^2)
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
K_SIO2, K_SI = 3.9, 11.7
EOT, MASS, VOLT = 1.0, 0.3, 0.5
INTERLAYER = 0.4
KINETIC = 0.1          # electron kinetic energy in the injecting electrode, eV
SI_MASS = 0.92         # rough silicon mass normal to the interface
tantala = dict(name="tantala", k=22.0, gap=4.4, phi=0.35, optical=4.8, breakdown=4.0)
alumina = dict(name="alumina", k=9.0, gap=8.8, phi=2.8, optical=3.1, breakdown=8.0)
films = (tantala, alumina)


def thickness(film, eot=EOT):
    return film["k"] * eot / K_SIO2


def image_energy(s, t, optical):
    """Image energy at x = s*t between two metal-like faces, eV."""
    return COULOMB / (2 * optical * t) * (
        np.euler_gamma + 0.5 * digamma(s) + 0.5 * digamma(1 - s))


def action(film, eot=EOT, volt=0.0, energy=0.0, two_band=False,
           image=False, mass=MASS, points=4000):
    """Tunnelling exponent by midpoint quadrature over the barrier."""
    s = (np.arange(points) + 0.5) / points
    t = thickness(film, eot)
    barrier = film["phi"] - energy - volt * s
    if image:
        barrier = barrier + image_energy(s, t, film["optical"])
    barrier = np.clip(barrier, 0, None)
    if two_band:
        barrier = barrier * (1 - barrier / film["gap"])
    return 2 * np.sqrt(WAVE * mass) * t * np.mean(np.sqrt(barrier))


def flat_formula(film, eot=EOT):
    return 2 * eot / K_SIO2 * np.sqrt(WAVE * MASS) * film["k"] * np.sqrt(film["phi"])


def trapezoid_formula(film, volt, eot=EOT):
    phi = film["phi"]
    return (4 * np.sqrt(WAVE * MASS) * thickness(film, eot) / (3 * volt)
            * (phi**1.5 - max(phi - volt, 0.0)**1.5))


def log_transmission(film, eot, volt):
    """ln T from direct integration of the Schroedinger equation."""
    t = thickness(film, eot)
    c = WAVE * MASS
    k_left, k_right = np.sqrt(c * KINETIC), np.sqrt(c * (KINETIC + volt))

    def rhs(x, y):
        return [y[1], c * (film["phi"] - volt * x / t) * y[0]]
    sol = solve_ivp(rhs, (t, 0), np.array([1.0, 1j * k_right], complex),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    psi, slope = sol.y[:, -1]
    incident = 0.5 * (psi + slope / (1j * k_left))
    return np.log(k_right / k_left) - 2 * np.log(abs(incident))


def thermal_exponent(film, temperature, two_band):
    """-ln of the Boltzmann average of exp(-S), set to 1 above the barrier, at 0 V."""
    kt = sc.k * temperature / sc.e
    n = 3000
    energies = (np.arange(n) + 0.5) * film["phi"] / n
    through = np.array([np.exp(-action(film, energy=e, two_band=two_band, points=4))
                        for e in energies])
    below = np.sum(np.exp(-energies / kt) * through) * film["phi"] / n / kt
    return -np.log(below + np.exp(-film["phi"] / kt))


# EOT rule: Laplace solution for an SiO2 interlayer plus a high-k film
for film in films:
    n = 40
    lengths = np.r_[np.full(n, INTERLAYER / n),
                    np.full(n, thickness(film, EOT - INTERLAYER) / n)]
    links = np.r_[np.full(n, K_SIO2), np.full(n, film["k"])] / lengths
    matrix = (np.diag(links[:-1] + links[1:]) - np.diag(links[1:-1], 1)
              - np.diag(links[1:-1], -1))
    source = np.zeros(2 * n - 1)
    source[0] = links[0]                            # left face at 1 V, right at 0 V
    potential = np.linalg.solve(matrix, source)
    assert abs(links[-1] * potential[-1] / (K_SIO2 / EOT) - 1) < 1e-9

# Exponents: growth of -ln T with thickness, from the wave equation
for film in films:
    growth = log_transmission(film, 2, 0.0) - log_transmission(film, 6, 0.0)
    assert abs(growth / (flat_formula(film, 6) - flat_formula(film, 2)) - 1) < 1e-3
    growth = log_transmission(film, 2, VOLT) - log_transmission(film, 6, VOLT)
    expected = trapezoid_formula(film, VOLT, 6) - trapezoid_formula(film, VOLT, 2)
    # in tantala, whose barrier ends inside the film at this voltage, reflection at
    # the far face makes the prefactor oscillate by up to about a factor 4
    assert abs(growth / expected - 1) < 0.05
    for volt in (0.1, 0.5, 2.0, 4.0):
        assert abs(action(film, volt=volt) / trapezoid_formula(film, volt) - 1) < 1e-4

# Opposite rankings, and growth of the exponent ratio alumina/tantala with a
# voltage that lowers the barrier away from the injecting face
product = [f["k"] * f["gap"] for f in films]
merit = [f["k"] * np.sqrt(f["phi"]) for f in films]
flat = [action(f) for f in films]
assert product[0] > product[1] and flat[0] < flat[1]
leads = [action(alumina, volt=v) / action(tantala, volt=v)
         for v in np.linspace(0, 2.5, 26)]
assert np.all(np.diff(leads) > 0)

# Cause and crossovers, the latter found by root search on the quadrature
shared = dict(tantala, phi=tantala["gap"] * alumina["phi"] / alumina["gap"])
assert action(shared) > flat[1]
mass_ratio = brentq(lambda r: action(tantala, mass=r * MASS) - flat[1], 0.5, 3)
phi_cross = brentq(lambda p: action(dict(tantala, phi=p)) - flat[1], 0.1, 2)
assert abs(mass_ratio - (merit[1] / merit[0])**2) < 1e-8
assert abs(phi_cross - alumina["phi"] * (alumina["k"] / tantala["k"])**2) < 1e-8

# Two-band dispersion from diagonalization at real and imaginary wave number
for film in films:
    gap, phi = film["gap"], film["phi"]
    coupling = np.sqrt(gap / (WAVE * MASS))

    def bands(wave_number):
        off = coupling * wave_number
        return np.sort(np.linalg.eigvals(
            np.array([[gap / 2, off], [off, -gap / 2]], complex)).real)
    step = 0.01
    edge_mass = step**2 / (WAVE * (bands(step)[1] - gap / 2))
    assert abs(edge_mass / MASS - 1) < 1e-3
    decay = np.sqrt(WAVE * MASS * phi * (1 - phi / gap))
    assert abs(bands(1j * decay)[1] - (gap / 2 - phi)) < 1e-8
two_flat = [action(f, two_band=True) for f in films]
two_volt = [action(f, two_band=True, volt=VOLT) for f in films]
assert two_flat[0] > two_flat[1] and two_volt[0] < two_volt[1]
restore = brentq(lambda v: action(alumina, two_band=True, volt=v)
                 - action(tantala, two_band=True, volt=v), 0, 0.3)

# Image energy against the explicit sum over image charges
t_test, s_test = thickness(tantala), 0.3
n = np.arange(1, 20001)
same = np.sum(1 / (n * t_test))
opposite = (1 / (2 * s_test * t_test) + np.sum(
    1 / (2 * t_test * (n + s_test)) + 1 / (2 * t_test * (n - s_test))))
explicit = COULOMB / (2 * tantala["optical"]) * (same - opposite)
assert abs(explicit / image_energy(s_test, t_test, tantala["optical"]) - 1) < 1e-6
image = [action(f, image=True) for f in films]
assert image[0] < image[1]

# Lowest level in the silicon inversion layer, triangular well, half surface field
si_field = 0.5 * VOLT / EOT * K_SIO2 / K_SI         # V/nm
h = 0.01
z = h * np.arange(1, 1501)
hop = 1 / (WAVE * SI_MASS * h**2)
level = eigh_tridiagonal(2 * hop + si_field * z, np.full(z.size - 1, -hop),
                         select="i", select_range=(0, 0))[0][0]
airy_level = -ai_zeros(1)[0][0] * (si_field**2 / (WAVE * SI_MASS))**(1 / 3)
assert abs(level / airy_level - 1) < 1e-3
confined = [action(f, volt=VOLT, energy=level) for f in films]
assert confined[0] < confined[1]

# Thermal emission, including the case where cold exponents nearly tie
thermal = {(T, b): [thermal_exponent(f, T, b) for f in films]
           for T in (300, 358) for b in (False, True)}
assert all(pair[0] < pair[1] for pair in thermal.values())
over_barrier = [tantala["phi"] * sc.e / (sc.k * T) for T in (300, 358)]
assert over_barrier[0] < flat[0] and over_barrier[1] < flat[0]
volt_action = [action(f, volt=VOLT) for f in films]
exact = [[np.exp(log_transmission(f, EOT, v)) for f in films] for v in (0.0, VOLT)]
assert all(pair[0] > pair[1] for pair in exact)
fields = [10 * VOLT / thickness(f) for f in films]
assert all(field < f["breakdown"] for field, f in zip(fields, films))


def show(label, pair, unit, fmt=".3f"):
    print(f"{label}: {pair[0]:{fmt}} | {pair[1]:{fmt}} {unit}")


print("Paired values are tantala | alumina")
show("permittivity", [f["k"] for f in films], "(no unit)", ".1f")
show("gap", [f["gap"] for f in films], "eV", ".2f")
show("electron barrier", [f["phi"] for f in films], "eV", ".2f")
print(f"EOT: {EOT:.1f} nm; SiO2 permittivity: {K_SIO2:.1f}")
print(f"common mass: {MASS:.2f} m_e; film voltage when applied: {VOLT:.2f} V")
print(f"2 m_e/hbar^2: {WAVE:.4f} 1/(eV nm^2)")
show("gap-permittivity product", product, "eV", ".1f")
show("k*sqrt(barrier)", merit, "eV^0.5")
show("film thickness", [thickness(f) for f in films], "nm")
show("decay constant", [np.sqrt(WAVE * MASS * f["phi"]) for f in films], "1/nm")
show("exponent S at 0 V", flat, "(no unit)")
show("exp(-S) at 0 V", np.exp(-np.array(flat)), "(no unit)", ".2e")
print(f"product ratio tantala/alumina: {product[0] / product[1]:.3f}")
print(f"exponent ratio alumina/tantala: {flat[1] / flat[0]:.3f}")
print(f"permittivity ratio tantala/alumina: {tantala['k'] / alumina['k']:.3f}")
print(f"gap ratio alumina/tantala: {alumina['gap'] / tantala['gap']:.3f}")
print(f"sqrt barrier ratio alumina/tantala: {np.sqrt(alumina['phi'] / tantala['phi']):.3f}")
show("barrier/gap", [f["phi"] / f["gap"] for f in films], "(no unit)")
print(f"tantala barrier at alumina's barrier/gap: {shared['phi']:.2f} eV")
print(f"tantala exponent with that barrier: {action(shared):.2f}")
print(f"mass ratio tantala/alumina at crossover: {mass_ratio:.3f}")
print(f"tantala barrier at crossover: {phi_cross:.3f} eV")
show("exponent at 0.5 V" if VOLT == 0.5 else "exponent with voltage", volt_action, "(no unit)")
show("film field with voltage", fields, "MV/cm", ".2f")
show("rough breakdown field, input", [f["breakdown"] for f in films], "MV/cm", ".1f")
show("two-band exponent at 0 V", two_flat, "(no unit)")
show("two-band exponent with voltage", two_volt, "(no unit)")
print(f"voltage restoring alumina's two-band lead: {1000 * restore:.2f} mV")
show("rough optical permittivity, input", [f["optical"] for f in films], "(no unit)", ".1f")
show("mid-film image energy", [image_energy(0.5, thickness(f), f["optical"])
                               for f in films], "eV")
show("exponent with image force at 0 V", image, "(no unit)")
print(f"silicon inputs: permittivity {K_SI:.1f}, mass {SI_MASS:.2f} m_e")
print(f"half surface field in silicon: {10 * si_field:.3f} MV/cm")
print(f"confined level in silicon: {level:.3f} eV")
show("exponent with voltage and confinement", confined, "(no unit)")
print(f"tantala barrier/kT at 300 K | 358 K: {over_barrier[0]:.2f} | {over_barrier[1]:.2f}")
for (T, band), pair in thermal.items():
    kind = "two-band" if band else "parabolic"
    show(f"-ln thermal transmission, {kind}, {T} K, 0 V", pair, "(no unit)", ".2f")
print(f"electrode kinetic energy for wave solution: {KINETIC:.2f} eV")
show("wave-equation transmission at 0 V", exact[0], "(no unit)", ".2e")
show("wave-equation transmission with voltage", exact[1], "(no unit)", ".2e")
print(f"exponent difference alumina-tantala at 0 V: {flat[1] - flat[0]:.3f}")
remaining = action(alumina, eot=EOT - INTERLAYER) - action(tantala, eot=EOT - INTERLAYER)
print(f"same difference with {INTERLAYER:.1f} nm SiO2 interlayer: {remaining:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Paired values are tantala | alumina
permittivity: 22.0 | 9.0 (no unit)
gap: 4.40 | 8.80 eV
electron barrier: 0.35 | 2.80 eV
EOT: 1.0 nm; SiO2 permittivity: 3.9
common mass: 0.30 m_e; film voltage when applied: 0.50 V
2 m_e/hbar^2: 26.2468 1/(eV nm^2)
gap-permittivity product: 96.8 | 79.2 eV
k*sqrt(barrier): 13.015 | 15.060 eV^0.5
film thickness: 5.641 | 2.308 nm
decay constant: 1.660 | 4.695 1/nm
exponent S at 0 V: 18.729 | 21.671 (no unit)
exp(-S) at 0 V: 7.34e-09 | 3.87e-10 (no unit)
product ratio tantala/alumina: 1.222
exponent ratio alumina/tantala: 1.157
permittivity ratio tantala/alumina: 2.444
gap ratio alumina/tantala: 2.000
sqrt barrier ratio alumina/tantala: 2.828
barrier/gap: 0.080 | 0.318 (no unit)
tantala barrier at alumina's barrier/gap: 1.40 eV
tantala exponent with that barrier: 37.46
mass ratio tantala/alumina at crossover: 1.339
tantala barrier at crossover: 0.469 eV
exponent at 0.5 V: 8.740 | 20.673 (no unit)
film field with voltage: 0.89 | 2.17 MV/cm
rough breakdown field, input: 4.0 | 8.0 MV/cm
two-band exponent at 0 V: 17.969 | 17.895 (no unit)
two-band exponent with voltage: 8.529 | 17.415 (no unit)
voltage restoring alumina's two-band lead: 6.81 mV
rough optical permittivity, input: 4.8 | 3.1 (no unit)
mid-film image energy: -0.037 | -0.140 eV
exponent with image force at 0 V: 15.124 | 19.404 (no unit)
silicon inputs: permittivity 11.7, mass 0.92 m_e
half surface field in silicon: 0.833 MV/cm
confined level in silicon: 0.154 eV
exponent with voltage and confinement: 3.653 | 20.037 (no unit)
tantala barrier/kT at 300 K | 358 K: 13.54 | 11.35
-ln thermal transmission, parabolic, 300 K, 0 V: 13.42 | 21.57 (no unit)
-ln thermal transmission, two-band, 300 K, 0 V: 13.40 | 17.85 (no unit)
-ln thermal transmission, parabolic, 358 K, 0 V: 11.26 | 21.54 (no unit)
-ln thermal transmission, two-band, 358 K, 0 V: 11.26 | 17.84 (no unit)
electrode kinetic energy for wave solution: 0.10 eV
wave-equation transmission at 0 V: 2.03e-08 | 2.06e-10 (no unit)
wave-equation transmission with voltage: 1.54e-04 | 1.24e-09 (no unit)
exponent difference alumina-tantala at 0 V: 2.942
same difference with 0.4 nm SiO2 interlayer: 1.765
finished without a failed check
```
